# Angle-dependent transmission of Dirac electrons through a linear graphene p-n junction: test program

```python
# Result under test: massless Dirac electrons in a linear potential U = F x
# are transmitted with T = exp(-pi hbar v ky^2 / F); T = 1 at ky = 0.
# Symbols: HV = hbar v (eV nm), F = potential slope (eV/nm), ky = conserved
# wave number along the junction (1/nm), s = F/HV (1/nm^2), energies in eV.
# The independent road is a slice-by-slice solution of the Dirac equation.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

velocity = 1.0e6                       # m/s, rough typical value
HV = const.hbar * velocity / const.e * 1e9
U0 = 0.1                               # eV, half of the potential drop
d = 60.0                               # nm, ramp length
F = 2 * U0 / d
s = F / HV
kF = U0 / HV
G_UNIT = 4 * const.e**2 / const.h * 1e6  # turns 1/nm into mS/um


def ramp(x):
    return F * x


def formula(ky):
    return np.exp(-np.pi * HV * ky**2 / F)


def scatter(ky, potential, half, slices, energy=0.0, mass=0.0):
    """Transmission and reflection; leads start at x = -half and +half."""
    ky, energy = np.broadcast_arrays(np.asarray(ky, float),
                                     np.asarray(energy, float))
    m = mass / HV
    h = 2 * half / slices

    def mode(eps, direction):
        kx = direction * np.sign(eps) * np.sqrt(eps**2 - ky**2 - m**2)
        return eps + m + 0j, kx + 1j * ky

    def flux(a, b):
        return 2 * np.real(np.conj(a) * b)

    eps_left = (energy - potential(-half)) / HV
    eps_right = (energy - potential(half)) / HV
    p, q = mode(eps_right, +1)
    flux_out = flux(p, q)
    for j in range(slices - 1, -1, -1):
        eps = (energy - potential(-half + (j + 0.5) * h)) / HV
        lam = np.sqrt(ky**2 + m**2 - eps**2 + 1e-30 + 0j)
        c, sh = np.cosh(lam * h), np.sinh(lam * h) / lam
        p, q = (c * p - sh * (ky * p + 1j * (eps + m) * q),
                c * q - sh * (1j * (eps - m) * p - ky * q))
    a1, a2 = mode(eps_left, +1)
    b1, b2 = mode(eps_left, -1)
    det = a1 * b2 - a2 * b1
    A = (p * b2 - q * b1) / det
    B = (a1 * q - a2 * p) / det
    flux_in = np.abs(A)**2 * flux(a1, a2)
    return flux_out / flux_in, -np.abs(B)**2 * flux(b1, b2) / flux_in


def conductance(potential, half, slices, energy=0.0):
    """Conductance per width in mS/um at each energy, from the solver."""
    e = np.atleast_1d(energy)[:, None]
    kmax = np.minimum(abs(e - potential(-half)),
                      abs(e - potential(half))) / HV
    node, weight = np.polynomial.legendre.leggauss(60)
    ky = kmax * (node + 1) / 2
    T = scatter(ky, potential, half, slices, e)[0]
    return G_UNIT * np.sum(weight * kmax / 2 * T, axis=1) / np.pi


# Semiclassical exponent by quadrature over the forbidden strip
k_test = 0.04
x_turn = k_test / s
action = 2 * quad(lambda x: np.sqrt(max(k_test**2 - (s * x)**2, 0.0)),
                  -x_turn, x_turn)[0]
assert abs(action / (np.pi * HV * k_test**2 / F) - 1) < 1e-6

# Prefactor: parabolic cylinder solution with no wave incoming from the right
# (here s = 1); the remaining error falls as ky/R.
kw, R = 0.7, 60


def weber(x):
    z = mp.exp(1j * mp.pi / 4) * mp.sqrt(2) * x
    return mp.pcfd(0.5j * kw**2, z)


x_mid = mp.mpf('0.6')
lhs = mp.diff(weber, x_mid, 2)
rhs = (kw**2 - 1j - x_mid**2) * weber(x_mid)
assert abs(lhs - rhs) < 1e-5 * abs(rhs)
u_right = weber(mp.mpf(R))
w_right = (mp.diff(weber, mp.mpf(R)) + 1j * R * u_right) / kw
assert abs(w_right / u_right) < 1.2 * kw / (2 * R)
T_weber = float(abs(u_right / weber(mp.mpf(-R)))**2)
T_weber_formula = float(np.exp(-np.pi * kw**2))
assert abs(T_weber / T_weber_formula - 1) < 1.2 * kw / R

# Long ramps of equal slope approach the formula within the end reflections.
# The factor 1.3 allows for higher orders of the end reflection.
long_ramp = []
for end in (0.2, 0.4, 0.8):
    half = end / F
    T, refl = scatter(k_test, ramp, half, int(2 * half / 0.05))
    kx = np.sqrt((end / HV)**2 - k_test**2)
    bound = 4 * k_test * s / (4 * kx**3) * np.sqrt(1 - formula(k_test))
    deviation = float(T / formula(k_test) - 1)
    assert abs(T + refl - 1) < 1e-8
    assert abs(deviation) < 1.3 * bound + 1e-5
    long_ramp.append((end, deviation, bound))

# Reflection amplitude of a slope jump, on a ramp without forbidden strip
E_uni, k_uni = 0.4, 0.2


def kx_uni(x):
    return np.sqrt(((E_uni - F * x) / HV)**2 - k_uni**2)


phase = quad(kx_uni, -d / 2, d / 2)[0]
r_left = k_uni * s / (4 * kx_uni(-d / 2)**3)
r_right = k_uni * s / (4 * kx_uni(d / 2)**3)
R_jump = abs(r_left - r_right * np.exp(2j * phase))**2
R_solver = float(scatter(k_uni, ramp, d / 2, 2400, E_uni)[1])
assert abs(R_solver / R_jump - 1) < 0.05

# At fixed ky the transmission of a long ramp does not depend on energy
T_e0 = scatter(k_test, ramp, 0.4 / F, 4800, 0.0)[0]
T_e1 = scatter(k_test, ramp, 0.4 / F, 4800, 0.05)[0]
assert abs(T_e0 - T_e1) < 2e-3


# Normal incidence is perfect on an irregular profile, oblique is not
def rough(x):
    return F * x + 0.02 * np.sin(0.9 * x) + 0.01 * np.cos(2.3 * x)


T_rough_normal = float(scatter(0.0, rough, d / 2, 2400)[0])
T_rough_oblique = float(scatter(0.05, rough, d / 2, 2400)[0])
assert abs(T_rough_normal - 1) < 1e-9 and T_rough_oblique < 0.9

# A uniform mass term spoils the perfect normal transmission
half_gap = 0.005
T_mass = float(scatter(0.0, ramp, 0.4 / F, 4800, 0.0, half_gap)[0])
T_mass_formula = np.exp(-np.pi * half_gap**2 / (HV * F))
assert abs(T_mass - T_mass_formula) < 1e-3 and T_mass < 0.99

# Conductance formula against the solver on a long ramp
G_formula = G_UNIT * np.sqrt(s) / (2 * np.pi)
G_long = conductance(ramp, 0.4 / F, 4800)[0]
assert abs(G_long / G_formula - 1) < 3e-3

# Example: transmission against angle, with slice convergence
angles = np.array([0., 5., 10., 15., 20., 30., 45.])
ky_angles = kF * np.sin(np.radians(angles))
T_coarse = scatter(ky_angles, ramp, d / 2, 1200)[0]
T_angles, R_angles = scatter(ky_angles, ramp, d / 2, 2400)
slice_shift = np.max(np.abs(T_angles - T_coarse))
assert slice_shift < 1e-4
assert np.max(np.abs(T_angles + R_angles - 1)) < 1e-8
angle_e = np.degrees(np.arcsin(np.sqrt(s / np.pi) / kF))
G_ramp = conductance(ramp, d / 2, 1200)[0]


# Neglected effects: curved profile, screening, temperature
def curved(x):
    return U0 * np.tanh(F * x / U0)


def screened(x):
    return U0 * np.sign(x) * np.sqrt(2 * abs(x) / d)


G_curved = conductance(curved, 240.0, 4800)[0]
G_screened = conductance(screened, d / 2, 2400)[0]
kT = const.k * 300 / const.e
step = kT / 8
E_grid = (np.arange(-96, 96) + 0.5) * step
thermal = step / (4 * kT * np.cosh(E_grid / (2 * kT))**2)
assert abs(thermal.sum() - 1) < 1e-4
G_300 = np.sum(thermal * conductance(ramp, d / 2, 600, E_grid))

# Trigonal warping: action on nearest-neighbour bands, transport along a bond
bond = 0.142                           # nm, rough typical value
hopping = 2 * HV / (3 * bond)


def lattice_action(q):
    c2 = 2 * np.cos(2 * np.pi / 3 + np.sqrt(3) * q * bond / 2)
    top = abs(np.log(-c2)) / (1.5 * bond)

    def band(kappa):
        g = 1.5 * kappa * bond
        return hopping * np.sqrt(max((c2 + np.exp(g)) * (c2 + np.exp(-g)), 0))
    return 4 / F * quad(band, 0, top)[0]


q_small = 0.002
assert abs(lattice_action(q_small) / (np.pi * q_small**2 / s) - 1) < 1e-3
k15 = kF * np.sin(np.radians(15.0))
T_valleys = [np.exp(-lattice_action(k15)), np.exp(-lattice_action(-k15))]

mobility = 5.0e4                       # cm^2/Vs, rough typical value
mean_path = const.hbar / const.e * kF * 1e9 * mobility * 1e-4 * 1e9

print(f"velocity v = {velocity:.2e} m/s, hbar v = {HV:.4f} eV nm")
print(f"potential from {-U0:.2f} to {U0:.2f} eV over d = {d:.0f} nm")
print(f"slope F = {F*1e3:.3f} meV/nm = {F*10:.4f} MV/cm (as field)")
print(f"kF = {kF:.4f} 1/nm, kF d = {kF*d:.3f}")
print(f"carrier density in each lead = {kF**2/np.pi*1e14:.3e} cm^-2")
print(f"s = F/(hbar v) = {s:.6f} 1/nm^2, sqrt(s) = {np.sqrt(s):.4f} 1/nm")
print(f"exponent at ky = {k_test} 1/nm by quadrature = {action:.5f}")
print(f"Weber solution, ky^2/s = {kw**2:.2f}: T = {T_weber:.4f}, "
      f"formula {T_weber_formula:.4f}")
print("long ramps, ky = 0.04 1/nm: end energy, relative deviation, bound")
for end, deviation, bound in long_ramp:
    print(f"  {end:.1f} eV  {deviation:+.2e}  {bound:.2e}")
print(f"unipolar ramp reflection: solver {R_solver:.3e}, "
      f"slope jumps {R_jump:.3e}")
print(f"long ramp T at E = 0 and 0.05 eV: {T_e0:.5f}, {T_e1:.5f}")
print(f"irregular profile: T(ky=0) = {T_rough_normal:.10f}, "
      f"T(ky=0.05 1/nm) = {T_rough_oblique:.4f}")
print("angle (deg), ky (1/nm), T solver, T formula, ratio")
for a, k, T in zip(angles, ky_angles, T_angles):
    print(f"  {a:4.0f}  {k:.4f}  {T:.3e}  {formula(k):.3e}  "
          f"{T/formula(k):.3f}")
print(f"largest shift of T on doubling the slices = {slice_shift:.1e}")
print(f"angle where the formula gives 1/e = {angle_e:.2f} deg")
print(f"forbidden width at 15 deg = {2*k15/s:.2f} nm")
print(f"G/W formula = {G_formula:.4f} mS/um")
print(f"G/W solver, long ramp (ends 0.4 eV) = {G_long:.4f} mS/um")
print(f"G/W solver, 60 nm ramp = {G_ramp:.4f} mS/um")
print(f"G/W if every angle had T = 1 = {G_UNIT*kF/np.pi:.4f} mS/um")
print(f"G/W tanh profile, same central slope = {G_curved:.4f} mS/um")
print(f"G/W limiting screened profile = {G_screened:.4f} mS/um")
print(f"G/W 60 nm ramp at 300 K = {G_300:.4f} mS/um, kT = {kT*1e3:.2f} meV")
print(f"warping at 15 deg: T in the valleys = {T_valleys[0]:.5f}, "
      f"{T_valleys[1]:.5f}; Dirac {formula(k15):.5f}")
print(f"half-gap {half_gap*1e3:.0f} meV: normal T = {T_mass:.4f}, "
      f"formula {T_mass_formula:.4f}")
print(f"mobility {mobility:.0f} cm^2/Vs: mean free path = {mean_path:.0f} nm, "
      f"d/path = {d/mean_path:.3f}")
print("no test failed")
```

Printed output:

```
velocity v = 1.00e+06 m/s, hbar v = 0.6582 eV nm
potential from -0.10 to 0.10 eV over d = 60 nm
slope F = 3.333 meV/nm = 0.0333 MV/cm (as field)
kF = 0.1519 1/nm, kF d = 9.116
carrier density in each lead = 7.347e+11 cm^-2
s = F/(hbar v) = 0.005064 1/nm^2, sqrt(s) = 0.0712 1/nm
exponent at ky = 0.04 1/nm by quadrature = 0.99256
Weber solution, ky^2/s = 0.49: T = 0.2140, formula 0.2145
long ramps, ky = 0.04 1/nm: end energy, relative deviation, bound
  0.2 eV  -3.17e-03  5.88e-03
  0.4 eV  -3.80e-04  7.21e-04
  0.8 eV  +6.32e-05  8.97e-05
unipolar ramp reflection: solver 9.430e-06, slope jumps 9.553e-06
long ramp T at E = 0 and 0.05 eV: 0.37049, 0.37040
irregular profile: T(ky=0) = 1.0000000000, T(ky=0.05 1/nm) = 0.1958
angle (deg), ky (1/nm), T solver, T formula, ratio
     0  0.0000  1.000e+00  1.000e+00  1.000
     5  0.0132  8.920e-01  8.969e-01  0.995
    10  0.0264  6.355e-01  6.494e-01  0.979
    15  0.0393  3.664e-01  3.832e-01  0.956
    20  0.0520  1.752e-01  1.873e-01  0.935
    30  0.0760  2.645e-02  2.788e-02  0.949
    45  0.1074  9.965e-04  7.775e-04  1.282
largest shift of T on doubling the slices = 2.4e-07
angle where the formula gives 1/e = 15.32 deg
forbidden width at 15 deg = 15.53 nm
G/W formula = 1.7551 mS/um
G/W solver, long ramp (ends 0.4 eV) = 1.7549 mS/um
G/W solver, 60 nm ramp = 1.7212 mS/um
G/W if every angle had T = 1 = 7.4939 mS/um
G/W tanh profile, same central slope = 1.7319 mS/um
G/W limiting screened profile = 2.4584 mS/um
G/W 60 nm ramp at 300 K = 1.7047 mS/um, kT = 25.85 meV
warping at 15 deg: T in the valleys = 0.38577, 0.38064; Dirac 0.38321
half-gap 5 meV: normal T = 0.9648, formula 0.9648
mobility 50000 cm^2/Vs: mean free path = 500 nm, d/path = 0.120
no test failed
```
